# One silicon sublattice, two site classes: dopant levels in 4H-SiC: a numerical check

```python
"""
Result under test: in 4H-SiC a dopant on the silicon sublattice can have two
levels, because hexagonal (h) and quasicubic (k) sites are inequivalent.
In an s-orbital model the splitting vanishes without the Si-C contact at
5/3 bond lengths. With the contact it appears, but its size is not fixed by
symmetry and second-neighbour hopping can make it small.

Symbols: lengths in units of the bond length d; energies in eV.
delta: on-site energy (+ on Si, - on C); t1, t2, t3: hopping strengths for
first neighbours, second neighbours and the contact at 5/3 d;
V: attraction on the dopant site; G: site-diagonal Green function.
Level condition: 1 + V*G(E) = 0.
"""
import itertools
from collections import Counter
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize

A_LAT = np.sqrt(8 / 3)
OFFSET = {"A": (0, 0), "B": (1 / 3, 2 / 3), "C": (2 / 3, 1 / 3)}
SHELL_RADII = (1.0, np.sqrt(8 / 3), 5 / 3)
SIGNATURE_RADIUS = 2.9  # lies between neighbour shells, not on one
delta, t1, t2, t3, V = 1.5, 1.0, 0.0, 0.1, 2.0
T2_CASES = (0.0, 0.05, 0.1)


def crystal(stacking):
    """Fractional coordinates (Si layers first, then C) and cell vectors."""
    n = len(stacking)
    height = 4 * n / 3
    frac = [(*OFFSET[s], (4 * i / 3 + up) / height)
            for up in (0, 1) for i, s in enumerate(stacking)]
    cell = np.array([[A_LAT, 0, 0],
                     [-A_LAT / 2, A_LAT * np.sqrt(3) / 2, 0],
                     [0, 0, height]])
    return np.array(frac), cell


def neighbours(stacking, rmax):
    frac, cell = crystal(stacking)
    found = []
    shifts = list(itertools.product(range(-3, 4), range(-3, 4), range(-2, 3)))
    for i in range(len(frac)):
        for j in range(len(frac)):
            vectors = (frac[j] - frac[i] + np.array(shifts)) @ cell
            for T, vec in zip(shifts, vectors):
                r = np.linalg.norm(vec)
                if 1e-6 < r < rmax:
                    found.append((i, j, T, r, vec))
    return found


def silicon_signatures(stacking):
    """Neighbour counts by species and distance for every Si site."""
    n = len(stacking)
    pairs = neighbours(stacking, SIGNATURE_RADIUS)
    return [tuple(sorted(Counter(("Si" if j < n else "C", round(r, 5))
                                 for i, j, T, r, v in pairs if i == s).items()))
            for s in range(n)]


def hopping_shells(stacking):
    n = len(stacking)
    shells = [[], [], []]
    for i, j, T, r, vec in neighbours(stacking, 1.7):
        which = int(np.argmin([abs(r - q) for q in SHELL_RADII]))
        assert abs(r - SHELL_RADII[which]) < 1e-8
        assert ((i < n) == (j < n)) == (which == 1)
        shells[which].append((i, j, T))
    return shells


def bloch_hamiltonian(shells, n, ks, second, contact):
    H = np.zeros((len(ks), 2 * n, 2 * n), complex)
    for s in range(n):
        H[:, s, s] = delta
        H[:, n + s, n + s] = -delta
    for bonds, strength in zip(shells, (t1, second, contact)):
        for i, j, T in bonds:
            H[:, i, j] -= strength * np.exp(2j * np.pi * (ks @ np.array(T)))
    return H


def k_grid(shape):
    return np.array(list(itertools.product(*[np.arange(m) / m for m in shape])))


def solve_bands(shells, n, shape, second, contact):
    return np.linalg.eigh(
        bloch_hamiltonian(shells, n, k_grid(shape), second, contact))


def green_level(bands, site, attraction):
    """Gap level from the condition 1 + V*G(E) = 0."""
    energies, states = bands
    n = energies.shape[1] // 2
    weight = np.abs(states[:, site, :]) ** 2

    def condition(E):
        return 1 + attraction * np.sum(weight / (E - energies)) / len(energies)

    return brentq(condition, energies[:, n - 1].max() + 1e-7,
                  energies[:, n].min() - 1e-7, xtol=1e-13)


# ---- geometry and symmetry ----
stack4 = "ABCB"
pairs4 = neighbours(stack4, 1.7)
opposite, close_contacts, first_count, second_count = [], [], [], []
for site in range(4):
    second = [v for i, j, T, r, v in pairs4 if i == site and j < 4
              and abs(r - A_LAT) < 1e-6]
    opposite.append(sum(any(np.linalg.norm(v + w) < 1e-6 for w in second)
                        for v in second))
    carbon = [r for i, j, T, r, v in pairs4 if i == site and j >= 4]
    first_count.append(sum(abs(r - 1) < 1e-6 for r in carbon))
    second_count.append(len(second))
    close_contacts.append(sum(abs(r - 5 / 3) < 1e-6 for r in carbon))
h_sites = [s for s in range(4) if opposite[s] == 6]
k_sites = [s for s in range(4) if opposite[s] == 12]
assert h_sites == [0, 2] and k_sites == [1, 3]
assert first_count == [4] * 4 and second_count == [12] * 4
assert close_contacts == [0, 1, 0, 1]

frac4, _ = crystal(stack4)
screw_image = []
for x, y, z in frac4:
    moved = np.array([2 / 3 - x, 1 / 3 - y, z + 0.5])
    difference = frac4 - moved
    difference -= np.round(difference)
    match = np.where(np.linalg.norm(difference, axis=1) < 1e-9)[0]
    assert len(match) == 1
    screw_image.append(int(match[0]))
assert screw_image == [2, 3, 0, 1, 6, 7, 4, 5]

class_count = {name: len(set(silicon_signatures(seq))) for name, seq in
               (("3C", "ABC"), ("2H", "AB"), ("4H", stack4), ("6H", "ABCACB"))}
assert class_count == {"3C": 1, "2H": 1, "4H": 2, "6H": 3}, class_count

# ---- levels in a large periodic crystal ----
h, k = h_sites[0], k_sites[0]
shells4, shells3 = hopping_shells(stack4), hopping_shells("ABC")
fine, coarse = (24, 24, 10), (16, 16, 6)
bands_on = solve_bands(shells4, 4, fine, t2, t3)
bands_coarse = solve_bands(shells4, 4, coarse, t2, t3)
levels = [green_level(bands_on, s, V) for s in range(4)]
E_h, E_k = levels[h], levels[k]
splitting = E_k - E_h
grid_error = max(abs(green_level(bands_coarse, s, V) - levels[s]) for s in (h, k))
assert grid_error < 1e-4, grid_error
assert abs(levels[0] - levels[2]) < 1e-9 and abs(levels[1] - levels[3]) < 1e-9
assert abs(splitting) > 1e-3, splitting

# ---- contact removed, then restored, for several second-neighbour hoppings ----
no_contact, edges, cubic, t2_splitting, t2_error = {}, {}, {}, {}, {}
x = np.linspace(0, 16, 4001)
root = np.sqrt(delta**2 + t1**2 * x)
for hop2 in T2_CASES:
    bands_off = solve_bands(shells4, 4, fine, hop2, 0.0)
    no_contact[hop2] = [green_level(bands_off, s, V) for s in range(4)]
    assert np.ptp(no_contact[hop2]) < 1e-9
    edges[hop2] = (np.min(-hop2 * (x - 4) + root),
                   np.max(-hop2 * (x - 4) - root))
    assert abs(bands_off[0][:, 4].min() - edges[hop2][0]) < 1e-9
    assert abs(bands_off[0][:, 3].max() - edges[hop2][1]) < 1e-9
    bands_cubic = solve_bands(shells3, 3, (24, 24, 14), hop2, 0.0)
    cubic[hop2] = green_level(bands_cubic, 0, V)
    assert abs(cubic[hop2] - no_contact[hop2][h]) < 1e-4
    values = []
    for grid in (fine, coarse):
        bands = solve_bands(shells4, 4, grid, hop2, t3)
        values.append(green_level(bands, k, V) - green_level(bands, h, V))
    t2_splitting[hop2] = values[0]
    t2_error[hop2] = abs(values[1] - values[0])
    assert t2_error[hop2] < 1e-4
assert abs(t2_splitting[0.1]) < abs(splitting)


def refined_edge(band, sign):
    """Minimum of sign*energy, refined from the best grid points."""
    grid_values = sign * bands_on[0][:, band]
    best = grid_values.min()

    def objective(q):
        H = bloch_hamiltonian(shells4, 4, np.array([q]), t2, t3)
        return sign * np.linalg.eigvalsh(H[0])[band]

    for start in np.argsort(grid_values)[:3]:
        q0 = k_grid(fine)[start]
        simplex = np.vstack([q0, q0 + 0.02 * np.eye(3)])
        fit = minimize(objective, q0, method="Nelder-Mead",
                       options={"initial_simplex": simplex, "maxiter": 150,
                                "xatol": 1e-6, "fatol": 1e-9})
        best = min(best, fit.fun)
    return sign * best


edge_c, edge_v = refined_edge(4, 1), refined_edge(3, -1)
assert edge_v < min(E_h, E_k) and max(E_h, E_k) < edge_c

# ---- direct diagonalization of a periodic supercell ----
shape = (6, 6, 2)
cells = list(itertools.product(*map(range, shape)))
cell_index = {c: m for m, c in enumerate(cells)}
size = 8 * len(cells)
adjacency = [np.zeros((size, size)) for _ in range(3)]
for matrix, bonds in zip(adjacency, shells4):
    for c in cells:
        for i, j, T in bonds:
            target = tuple((c[q] + T[q]) % shape[q] for q in range(3))
            matrix[8 * cell_index[c] + i, 8 * cell_index[target] + j] += 1
onsite = np.diag(np.tile([delta] * 4 + [-delta] * 4, len(cells)))


def supercell_level(site, hop2, contact):
    H = onsite - t1 * adjacency[0] - hop2 * adjacency[1] - contact * adjacency[2]
    H[site, site] -= V
    energy, state = eigh(H, subset_by_index=[size // 2, size // 2])
    return energy[0], state[:, 0]


direct, slope, own, dopant_weight = {}, {}, {}, {}
for hop2 in (0.0, 0.1):
    bands_small = solve_bands(shells4, 4, shape, hop2, t3)
    for name, site in (("h", h), ("k", k)):
        key = (hop2, name)
        direct[key] = supercell_level(site, hop2, t3)[0]
        assert abs(direct[key] - green_level(bands_small, site, V)) < 1e-8
        psi = supercell_level(site, hop2, 0.0)[1]
        slope[key] = -psi @ adjacency[2] @ psi
        own[key] = -2 * psi[site] * (adjacency[2][site] @ psi)
        dopant_weight[key] = psi[site] ** 2
        step = 0.005
        numeric = (supercell_level(site, hop2, step)[0]
                   - supercell_level(site, hop2, -step)[0]) / (2 * step)
        assert abs(numeric - slope[key]) < 1e-4

# ---- dependence on dopant strength ----
scan = {}
for strength in (1.5, 2.0, 3.0):
    scan[strength] = (green_level(bands_on, k, strength)
                      - green_level(bands_on, h, strength))
    check = (green_level(bands_coarse, k, strength)
             - green_level(bands_coarse, h, strength))
    assert abs(scan[strength] - check) < 1e-4

print("Si site classes found:", class_count)
for name, s in (("h", h), ("k", k)):
    print(f"{name} site: C at d = {first_count[s]}, Si at sqrt(8/3) d ="
          f" {second_count[s]}, with opposite partner = {opposite[s]},"
          f" C at 5/3 d = {close_contacts[s]}")
print(f"second-neighbour distance = {A_LAT:.4f} d; contact = {5/3:.4f} d")
print(f"main example: delta = {delta} eV, t1 = {t1} eV, t2 = {t2} eV,"
      f" t3 = {t3} eV, V = {V} eV")
for hop2 in (0.0, 0.1):
    print(f"no contact, t2 = {hop2} eV: conduction edge = {edges[hop2][0]:.4f} eV,"
          f" valence edge = {edges[hop2][1]:.4f} eV")
    print(f"no contact, t2 = {hop2} eV: h = {no_contact[hop2][h]:.4f} eV,"
          f" k = {no_contact[hop2][k]:.4f} eV, 3C = {cubic[hop2]:.4f} eV")
    print(f"no contact, t2 = {hop2} eV: largest 4H difference ="
          f" {np.ptp(no_contact[hop2]):.1e} eV")
print(f"main: conduction edge = {edge_c:.4f} eV, valence edge = {edge_v:.4f} eV")
print(f"main: h level = {E_h:.4f} eV, k level = {E_k:.4f} eV")
print(f"main: depth below conduction edge: h = {edge_c-E_h:.4f} eV,"
      f" k = {edge_c-E_k:.4f} eV")
print(f"main: splitting E_k - E_h = {1000*splitting:.2f} meV")
print(f"main: largest level change between k grids = {grid_error:.1e} eV")
print(f"supercell atoms = {size}")
for hop2 in (0.0, 0.1):
    print(f"supercell, t2 = {hop2} eV: h = {direct[hop2, 'h']:.4f} eV,"
          f" k = {direct[hop2, 'k']:.4f} eV, splitting ="
          f" {1000*(direct[hop2, 'k']-direct[hop2, 'h']):.2f} meV")
    for name in ("h", "k"):
        key = (hop2, name)
        print(f"  {name}: dE/dt3 = {slope[key]:.4f}, own contact = {own[key]:.4f},"
              f" other contacts = {slope[key]-own[key]:.4f} (eV per eV)")
        print(f"  {name}: probability on dopant, no contact ="
              f" {dopant_weight[key]:.4f}")
    first_order = t3 * (slope[hop2, "k"] - slope[hop2, "h"])
    print(f"  first-order splitting = {1000*first_order:.2f} meV")
for strength, value in scan.items():
    print(f"V = {strength} eV, t2 = {t2} eV: E_k - E_h = {1000*value:.2f} meV")
for hop2 in T2_CASES:
    print(f"t2 = {hop2} eV, V = {V} eV: E_k - E_h = {1000*t2_splitting[hop2]:.3f} meV,"
          f" change between k grids = {1000*t2_error[hop2]:.1e} meV")
print("every check passed")
```

Printed output:

```
Si site classes found: {'3C': 1, '2H': 1, '4H': 2, '6H': 3}
h site: C at d = 4, Si at sqrt(8/3) d = 12, with opposite partner = 6, C at 5/3 d = 0
k site: C at d = 4, Si at sqrt(8/3) d = 12, with opposite partner = 12, C at 5/3 d = 1
second-neighbour distance = 1.6330 d; contact = 1.6667 d
main example: delta = 1.5 eV, t1 = 1.0 eV, t2 = 0.0 eV, t3 = 0.1 eV, V = 2.0 eV
no contact, t2 = 0.0 eV: conduction edge = 1.5000 eV, valence edge = -1.5000 eV
no contact, t2 = 0.0 eV: h = 0.6338 eV, k = 0.6338 eV, 3C = 0.6338 eV
no contact, t2 = 0.0 eV: largest 4H difference = 0.0e+00 eV
no contact, t2 = 0.1 eV: conduction edge = 1.9000 eV, valence edge = -1.1000 eV
no contact, t2 = 0.1 eV: h = 0.8059 eV, k = 0.8059 eV, 3C = 0.8059 eV
no contact, t2 = 0.1 eV: largest 4H difference = 2.2e-16 eV
main: conduction edge = 1.5000 eV, valence edge = -1.5000 eV
main: h level = 0.6162 eV, k level = 0.6216 eV
main: depth below conduction edge: h = 0.8838 eV, k = 0.8784 eV
main: splitting E_k - E_h = 5.40 meV
main: largest level change between k grids = 2.3e-10 eV
supercell atoms = 576
supercell, t2 = 0.0 eV: h = 0.6159 eV, k = 0.6213 eV, splitting = 5.43 meV
  h: dE/dt3 = -0.1718, own contact = -0.0000, other contacts = -0.1718 (eV per eV)
  h: probability on dopant, no contact = 0.5860
  k: dE/dt3 = -0.1327, own contact = -0.1729, other contacts = 0.0403 (eV per eV)
  k: probability on dopant, no contact = 0.5860
  first-order splitting = 3.91 meV
supercell, t2 = 0.1 eV: h = 0.7923 eV, k = 0.7928 eV, splitting = 0.54 meV
  h: dE/dt3 = -0.1275, own contact = -0.0000, other contacts = -0.1275 (eV per eV)
  h: probability on dopant, no contact = 0.6404
  k: dE/dt3 = -0.1401, own contact = -0.1689, other contacts = 0.0288 (eV per eV)
  k: probability on dopant, no contact = 0.6404
  first-order splitting = -1.26 meV
V = 1.5 eV, t2 = 0.0 eV: E_k - E_h = 5.51 meV
V = 2.0 eV, t2 = 0.0 eV: E_k - E_h = 5.40 meV
V = 3.0 eV, t2 = 0.0 eV: E_k - E_h = 5.62 meV
t2 = 0.0 eV, V = 2.0 eV: E_k - E_h = 5.403 meV, change between k grids = 6.5e-09 meV
t2 = 0.05 eV, V = 2.0 eV: E_k - E_h = 3.063 meV, change between k grids = 4.4e-09 meV
t2 = 0.1 eV, V = 2.0 eV: E_k - E_h = 0.518 meV, change between k grids = 2.8e-09 meV
every check passed
```
